Dear colleague,

Three gratings, each shifted by a third of a period and each written by three-photon absorption, add up to a single sinusoid with a third of the original pitch and a visibility of 1/10. The general rule is that N exposures in a resist of N-th order give pitch P/N and visibility 2/C(2N,N), where C(n,j) = n!/(j!(n−j)!) is the binomial coefficient. Below I derive the rule from its premises, then work out what it asks of your stage and your pulse energy.


PREMISES AND CONVENTIONS

The coordinate x runs across the grating lines and z runs into the resist. P is the period of the intensity in one exposure, and N is a positive integer. Visibility means (max − min)/(max + min) of a signal along x.

(a) Each exposure uses two beams, the +1 and −1 orders of a mask grating, relayed onto the resist. Their lateral wavenumbers are +π/P and −π/P for every frequency in the pulse. They have equal spectral amplitudes, are in phase at the position x = s, and are polarised along the grating lines.

(b) The resist and the layers under it are isotropic and laterally uniform, and light propagates in them linearly. What earlier exposures have stored does not change this propagation.

(c) The resist stores a photoproduct at a local rate κ I^N, where I is the intensity averaged over an optical cycle and κ is a constant. The photoproduct neither moves nor decays before development, and it does not alter κ.

(d) The N exposures follow one another without overlap in time. They have identical pulses and pulse counts, and exposure k is centred at s = kP/N, with k = 0, 1, ..., N−1.

Premises (c) and (d) together are what "stored independently" means: each exposure is raised to the N-th power by itself, and the results are then added.


STEP 1. ONE EXPOSURE WITH SHORT PULSES

A short pulse contains many frequencies, so I first show that they share one fringe pattern. Reflection about x = s exchanges the two orders and leaves the layer stack unchanged. At each frequency the two orders therefore have the same amplitude at any given depth. Their fields are parallel, because both are polarised along the lines. Summing over frequencies gives a common factor a(z,t):

E(x,z,t) = a(z,t) [e^(iπ(x−s)/P) + e^(−iπ(x−s)/P)] = 2 a(z,t) cos(π(x−s)/P).

The intensity is proportional to |E|². With 2cos²u = 1 + cos 2u it becomes

I(x,z,t) = J(z,t) [1 + cos(2π(x−s)/P)],   (1)

where J is the intensity averaged over one period in x. Time and depth enter through J alone, and x enters through the bracket alone.

By premise (c), the signal stored in exposure k is the time integral of κ I^N over all its pulses. The bracket in (1) does not depend on time, so it comes out of the integral:

S_k(x,z) = κ Q(z) [1 + cos(θ − 2πk/N)]^N,   θ = 2πx/P,   (2)

Q(z) = ∫ J(z,t)^N dt.

The pulse shape and the depth set the size of Q. They cancel from every visibility below, because Q multiplies all N exposures equally.


STEP 2. THE HARMONICS OF ONE STORED GRATING

The N-th power creates harmonics of the original period. To find them, write the bracket as a square:

1 + cos θ = ½ (e^(iθ/2) + e^(−iθ/2))².

Multiplying out the right-hand side gives ½(e^(iθ) + 2 + e^(−iθ)), which is the left-hand side. Raising to the N-th power gives

(1 + cos θ)^N = 2^(−N) (e^(iθ/2) + e^(−iθ/2))^(2N).

Now apply the binomial theorem. A term that takes e^(iθ/2) from j of the 2N factors takes e^(−iθ/2) from the other 2N − j. Its phase is jθ/2 − (2N−j)θ/2 = (j−N)θ, and there are C(2N,j) such terms. With m = j − N,

(1 + cos θ)^N = 2^(−N) Σ C(2N,N+m) e^(imθ),   m = −N, ..., N.   (3)

The series stops at m = ±N. The highest harmonic has the coefficient C(2N,2N) = C(2N,0) = 1, since there is one way to take the same phase from all 2N factors. The constant term has the coefficient C(2N,N), since there are that many ways to balance the phases. These two counts will fix the final visibility.

For N = 3 the expansion reads

(1 + cos θ)³ = (1/8) [20 + 30 cos θ + 12 cos 2θ + 2 cos 3θ].

The harmonic you want, cos 3θ, is thus already present in a single exposure, beneath two stronger ones. The stepping has to remove those two.


STEP 3. WHAT THE STEPPING REMOVES

Replacing θ by θ − 2πk/N multiplies harmonic m by e^(−2πimk/N). Adding the exposures therefore multiplies it by

G_m = Σ q^k,   k = 0, ..., N−1,   with q = e^(−2πim/N).   (4)

If m is a multiple of N, then q = 1 and G_m = N. If it is not, then q ≠ 1 while q^N = e^(−2πim) = 1, and the geometric sum gives

G_m = (1 − q^N)/(1 − q) = 0.

Between −N and N the multiples of N are −N, 0 and N. Every other harmonic in (3) cancels.


STEP 4. THE TOTAL SIGNAL

Three terms remain. The constant one has the coefficient C(2N,N), and the two outer ones have the coefficient 1. Since e^(iNθ) + e^(−iNθ) = 2 cos Nθ,

S(x,z) = κ Q(z) N 2^(−N) [C(2N,N) + 2 cos(2πNx/P)].   (5)

This is a constant plus one sinusoid of pitch p = P/N. Its maximum and minimum are proportional to C(2N,N) + 2 and C(2N,N) − 2, so the visibility is

V_N = 2/C(2N,N).   (6)

For N = 2 this is 2/6 = 1/3, and for N = 3 it is 2/20 = 1/10.

The case N = 3 can be checked by hand at two points, in units of κQ. At a line centre, x = 0, the three phases are 0°, −120° and −240°. The exposures contribute 2³ = 8, (1/2)³ = 1/8 and 1/8, in total 33/4. Midway between two lines, at x = P/6, the phases are 60°, −60° and −180°. The contributions are (3/2)³ = 27/8, again 27/8, and 0, in total 27/4. The visibility is (33 − 27)/(33 + 27) = 1/10, as (6) says.

The check also shows where the contrast goes. One grating alone has perfect dark fringes, but the points between the final lines lie on the flanks of two neighbouring gratings, and those flanks fill them in.

The loss from one order to the next follows from (6):

V_(N+1)/V_N = C(2N,N)/C(2N+2,N+1) = (N+1)/(2(2N+1)).

This ratio is larger than 1/4 and approaches 1/4 as N grows. Each further division of the pitch, with the resist order raised to match, therefore costs a factor that tends to four in visibility.


WHY THE EXPOSURES MUST BE STORED SEPARATELY

Suppose the N intensities were added first and the sum were then raised to the N-th power. For N ≥ 2 the sum of cos(θ − 2πk/N) over k vanishes, by (4) with m = ±1. The summed intensity is then N times J, the same at every x, and no power of it carries a pattern. The fine pitch comes from applying the power before the sum.


RESIST ORDER AND NUMBER OF STEPS

The order of the resist and the number of exposures need not be equal. Let the order be M and keep N exposures stepped by P/N. Expansion (3) then holds with M in place of N, and (4) again retains the multiples of N. There are three cases.

If M < N, the constant term alone survives and the resist stores no pattern.

If N ≤ M < 2N, the harmonics ±N survive as well. The result is a pure sinusoid of pitch P/N with visibility

V = 2 C(2M,M+N)/C(2M,M).   (7)

If M ≥ 2N, the harmonic 2N survives too, and the profile is no longer a single sinusoid.

For your three-photon resist this offers a choice. With two exposures, M = 3 and N = 2, equation (7) gives 2·6/20 = 3/5 at pitch P/2. Three exposures give 1/10 at pitch P/3. The step from half to a third of the pitch lowers the visibility sixfold.


WHAT A STEPPING ERROR DOES

The cancellation in step 3 relies on the positions of the gratings. Let N ≥ 2, and let one exposure sit at a distance δ from its intended place. Its harmonic m acquires an extra factor e^(−2πimδ/P), so the sum G_m changes by a number of magnitude

|e^(−2πimδ/P) − 1| = 2|sin(πmδ/P)|.

The harmonic m = ±1, which should vanish, returns with this weight times its coefficient C(2N,N+1). The wanted harmonic has the weight N times the coefficient 1 when all gratings are in place. The amplitude of the unwanted period P, relative to that intended amplitude, is therefore

r = (2/N) C(2N,N+1) |sin(πδ/P)|.   (8)

For N = 3 the coefficient is 15 and r = 10 |sin(πδ/P)|. Whenever r is not zero, the pattern repeats after P and no longer after P/3.


WHAT A PULSE-ENERGY ERROR DOES

Add one premise for development: the resist stays where the total signal exceeds a threshold, and the threshold equals the mean of (5) at the nominal pulse energy. I apply it at one depth. Lines and spaces are then equally wide at nominal energy.

Now multiply every pulse energy by f, keeping the pulse shape and the pulse count. Intensities scale with f and the stored signal scales with f^N. Resist remains where

f^N [1 + V_N cos(2πx/p)] > 1, that is, cos(2πx/p) > (f^(−N) − 1)/V_N.

The line centred at x = 0 ends where the two sides are equal. Its full width is

w(f) = (p/π) arccos[(f^(−N) − 1)/V_N].   (9)

The derivative of arccos u at u = 0 is −1, and the derivative of f^(−N) at f = 1 is −N. Hence

dw/df at f = 1 equals N p/(π V_N).   (10)

The resist order N and the small visibility V_N both make the line width more sensitive to pulse energy.

Separate lines exist while the argument of the arccos lies between −1 and 1. For N ≥ 2 this gives the window

(1 + V_N)^(−1/N) < f < (1 − V_N)^(−1/N).   (11)

Below it no resist remains. Above it the spaces are closed.


YOUR CASE IN NUMBERS

Take pulses with a carrier wavelength λ = 800 nm, a model resist that obeys premise (c) with N = 3, and a fringe period P = 600 nm. The beams arrive from vacuum. The lateral wavenumber π/P of each beam must equal (2π/λ) sin α, where α is the angle from the surface normal, so sin α = λ/(2P) and α = 41.8° at the carrier.

The gratings are stepped by P/3 = 200 nm, which is also the final pitch. A single two-beam exposure from vacuum has sin α < 1 and hence a period above λ/2 = 400 nm at this wavelength. The three stored gratings go below that bound.

By (6) the visibility is 0.100. At nominal energy the lines are 100 nm wide. If every pulse energy rises by 1 percent, (9) gives a width of 119 nm, so the lines grow by 19.0 nm. The window (11) reaches from 3.13 percent below the nominal energy to 3.57 percent above it.

For the stage, suppose you allow the unwanted period P an amplitude of 10 percent of the intended line modulation. Solving (8) for δ gives a permitted displacement of one grating of 1.91 nm.

With best regards